# Late-Time Capture Number of a Disc in an Unreplenished Adatom Gas: test program

```python
# RESULT UNDER TEST
# A perfectly absorbing disc (radius R) appears at t = 0 in a uniform, unbounded,
# unreplenished 2D adatom gas (density n0, diffusion coefficient D).
# Capture number: sigma = (adatoms captured per unit time) / (D n0).
# With tau = D t / R^2, g = Euler's constant, L = ln(4 tau) - 2 g, M = L + g:
#   sigma = 4 pi [1/L - g/L^2 + ...] = 4 pi [1/M - (pi^2/6)/M^3 - 2 zeta(3)/M^4 + ...]
# so 4 pi/L is a correct leading form, but the constant that is right through
# second order is -g, not -2 g.
# Exact form: sigma = 4 * integral_0^inf exp(-w) phi(sqrt(w/tau)) dw,
# where phi(u) is the continuous phase of -Y0(u) + i J0(u), phi(0) = 0.
import numpy as np
import mpmath as mp
from scipy.linalg import eigh_tridiagonal
from scipy.special import j0, y0, zeta
from scipy.constants import k as boltzmann, e as charge

g = np.euler_gamma
LOG_W_STEP = 0.01
LOG_W = np.arange(-45.0, 4.0, LOG_W_STEP)
W = np.exp(LOG_W)
WEIGHT = W * np.exp(-W) * LOG_W_STEP


def log_L(tau):
    return np.log(4 * tau) - 2 * g


def log_M(tau):
    return np.log(4 * tau) - g


def sigma_exact(tau):
    """Phase integral, trapezoidal rule in ln w."""
    u = np.sqrt(W / tau)
    phase = np.unwrap(np.arctan2(j0(u), -y0(u)))
    return 4 * np.sum(WEIGHT * phase)


def sigma_small_argument(tau):
    """Same integral with only the logarithm of the Bessel functions kept."""
    phase = np.arctan2(np.pi, log_L(tau) - LOG_W)
    return 4 * np.sum(WEIGHT * phase)


def sigma_leading(tau):
    return 4 * np.pi / log_L(tau)


def sigma_centred(tau):
    return 4 * np.pi / log_M(tau)


def sigma_cubic(tau):
    m = log_M(tau)
    return 4 * np.pi * (1 / m - np.pi**2 / 6 / m**3)


def solve_diffusion(outer, taus, cells=1200):
    """Diffusion equation on a grid in x = ln(r/R): absorbing at r = R,
    reflecting at r = outer*R, density 1 at the start, exact in time.
    Returns x and, for each tau, (capture number, captured amount/(n0 R^2), density)."""
    h = np.log(outer) / cells
    x = h * np.arange(1, cells + 1)
    area = np.exp(2 * x)
    area[-1] *= 0.5
    stiffness = np.full(cells, 2 / h**2)
    stiffness[-1] = 1 / h**2
    root = np.sqrt(area)
    rates, modes = eigh_tridiagonal(stiffness / area,
                                    -1 / h**2 / (root[:-1] * root[1:]))
    start = modes.T @ root
    results = []
    for tau in taus:
        density = modes @ (np.exp(-rates * tau) * start) / root
        flux = 2 * np.pi * density[0] / h
        captured = 2 * np.pi * h * (np.sum(area * (1 - density)) + 0.5) - np.pi * 0
        results.append((flux, captured, density))
    return x, results


# ---------- example: Fe adatoms on bcc-Fe(001), assumed parameters ----------
temperature = 500.0        # K
lattice = 0.287            # nm
barrier = 0.45             # eV
attempt = 1e12             # 1/s per hop direction
radius = 1.0               # nm
n0 = 1e-5                  # 1/nm^2
zone_radius = 50.0         # nm
deposition_ml = 5e-4       # monolayers per s
pair_capture = 3.0         # capture number of one adatom for another
formation = 1.0            # eV, kink atom to adatom
step_energy = 0.8          # eV/nm
kT = boltzmann * temperature / charge
D = lattice**2 * attempt * np.exp(-barrier / kT)   # nm^2/s
times = np.array([1e-6, 1e-5, 1e-4, 1e-3])
taus = D * times / radius**2
main = 2
tau_main, t_main = taus[main], times[main]

# ---------- test: exact integral against the discretised diffusion equation ----------
x, plane = solve_diffusion(1000.0, taus)
exact = np.array([sigma_exact(tau) for tau in taus])
direct = np.array([item[0] for item in plane])
grid_error = np.max(np.abs(direct / exact - 1))
assert grid_error < 1e-3

# ---------- test: exact integral against numerical inversion of the transform ----------
def transform(s):
    q = mp.sqrt(s)
    return 2 * mp.pi * q * mp.besselk(1, q) / (s * mp.besselk(0, q))


inverted = float(mp.invertlaplace(transform, tau_main, method='talbot'))
laplace_error = abs(inverted / exact[main] - 1)
assert laplace_error < 1e-5

# ---------- test: captured amount is the time integral of the capture number ----------
step = 1e-3
_, near = solve_diffusion(1000.0, [tau_main * (1 - step), tau_main * (1 + step)])
slope = (near[1][1] - near[0][1]) / (2 * step * tau_main)
assert abs(slope / exact[main] - 1) < 1e-3

# ---------- test: logarithmic density profile near the disc ----------
i3 = np.argmin(np.abs(x - np.log(3.0)))
profile_ratio = plane[3][2][i3] / (exact[3] / (2 * np.pi) * x[i3])
assert abs(profile_ratio - 1) < 5e-3

# ---------- tests: expansion coefficients read off the exact integral ----------
huge = 1e100
s_huge = sigma_exact(huge) / (4 * np.pi)
L, M = log_L(huge), log_M(huge)
second = L**2 * (s_huge - 1 / L)
third = M**3 * (s_huge - 1 / M)
fourth = M**4 * (s_huge - 1 / M + np.pi**2 / 6 / M**3)
# tolerances cover the next term of each series, of order 1/L
assert abs(second + g) < 0.01
assert abs(third + np.pi**2 / 6) < 0.02
assert abs(fourth + 2 * zeta(3)) < 0.02

# ---------- test: size of the neglected power-law correction ----------
tau_p = 1e6
power_ratio = ((sigma_exact(tau_p) - sigma_small_argument(tau_p))
               * tau_p * log_L(tau_p)**2 / (2 * np.pi))
assert abs(power_ratio - 1) < 0.1

# ---------- test: leading form converges, centred form is better ----------
ladder = [1e3, 1e6, 1e12, 1e100]
excess = [sigma_leading(tau) / sigma_exact(tau) - 1 for tau in ladder]
assert all(a > b > 0 for a, b in zip(excess, excess[1:])) and excess[-1] < 0.003
for tau, value in zip(taus, exact):
    assert abs(sigma_centred(tau) - value) < abs(sigma_leading(tau) - value)

# ---------- finite capture zone and other neglected effects ----------
_, zone = solve_diffusion(zone_radius / radius, taus)
sigma_zone = np.array([item[0] for item in zone])
rate = D * n0 * exact[main]
captured = n0 * radius**2 * plane[main][1]
depletion = 2 * np.exp(-g / 2) * np.sqrt(D * t_main)
x_pair = 2 * pair_capture * D * n0 * t_main
pair_loss = x_pair / (1 + x_pair)
deposition = deposition_ml / lattice**2
extra_flux = deposition * captured / (n0 * rate)
n_eq = (np.exp(-formation / kT) / lattice**2
        * np.exp(step_energy * lattice**2 / (radius * kT)))
wider = sigma_exact(D * t_main / (radius + lattice / 2)**2) / exact[main] - 1
slower = sigma_exact(tau_main * np.exp(-0.05 / kT)) / exact[main] - 1
disc_atoms = np.pi * radius**2 / lattice**2

print(f"Temperature {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"Lattice constant {lattice} nm, hop barrier {barrier} eV")
print(f"Attempt rate per direction {attempt:.0e} 1/s")
print(f"D = {D:.4e} nm^2/s = {D*1e-14:.4e} cm^2/s")
print(f"Disc radius {radius} nm ({disc_atoms:.1f} atoms), n0 = {n0:.0e} 1/nm^2")
print(f"Capture-zone radius {zone_radius} nm")
print("Capture numbers (dimensionless):")
print("t(s)   tau      exact   -2g form  -g form  cubic   finite zone")
for i, t in enumerate(times):
    tau = taus[i]
    print(f"{t:.0e} {tau:9.3f} {exact[i]:7.4f} {sigma_leading(tau):8.4f} "
          f"{sigma_centred(tau):8.4f} {sigma_cubic(tau):8.4f} {sigma_zone[i]:8.4f}")
print(f"At t = {t_main:.0e} s: L = {log_L(tau_main):.4f}, M = {log_M(tau_main):.4f}")
for name, law in [("-2g form", sigma_leading), ("-g form", sigma_centred),
                  ("cubic form", sigma_cubic)]:
    print(f"  error of {name}: {100*(law(tau_main)/exact[main]-1):.2f} %")
print(f"  capture rate {rate:.3f} 1/s, mean number captured {captured:.5f}")
print(f"  effective depletion radius (from the logarithmic profile, not a sharp edge) {depletion:.2f} nm")
print("Neglected effects at that time:")
print(f"  finite zone: change of sigma {100*(sigma_zone[main]/direct[main]-1):.4f} %")
print(f"  finite zone at 1e-3 s: {100*(sigma_zone[3]/direct[3]-1):.2f} %")
print(f"  adatoms lost to pairing (pair capture number {pair_capture}): "
      f"{100*pair_loss:.2f} %")
print(f"  deposition at {deposition_ml:.0e} ML/s: extra flux {100*extra_flux:.2f} %")
print(f"  detachment ({formation} eV, step {step_energy} eV/nm): "
      f"n_eq/n0 = {n_eq/n0:.2e}")
print(f"  capture radius larger by half a lattice constant: {100*wider:.2f} %")
print(f"  hop barrier higher by 0.05 eV: {100*slower:.2f} %")
print(f"  relative growth of disc area: {captured/disc_atoms:.2e}")
print("Approach to the limit: tau, excess of -2g form, g/L, 4pi/sigma - ln(4tau)")
for tau, ex in zip(ladder, excess):
    constant = 4 * np.pi / sigma_exact(tau) - np.log(4 * tau)
    print(f"  {tau:.0e}  {100*ex:.3f} %  {100*g/log_L(tau):.3f} %  {constant:.4f}")
print(f"Coefficients at tau = 1e100, measured and limit:")
print(f"  1/L^2: {second:.4f}, {-g:.4f}")
print(f"  1/M^3: {third:.4f}, {-np.pi**2/6:.4f}")
print(f"  1/M^4: {fourth:.4f}, {-2*zeta(3):.4f}")
print(f"Power correction / [2 pi/(tau L^2)] at tau = 1e6: {power_ratio:.4f}")
print(f"Near profile / logarithmic law at r = 3R, t = 1e-3 s: {profile_ratio:.5f}")
print(f"Largest relative difference, grid solution: {grid_error:.1e}")
print(f"Relative difference, Laplace inversion: {laplace_error:.1e}")
print("every check passed")
```

It prints:

```
Temperature 500 K, kT = 0.04309 eV
Lattice constant 0.287 nm, hop barrier 0.45 eV
Attempt rate per direction 1e+12 1/s
D = 2.3986e+06 nm^2/s = 2.3986e-08 cm^2/s
Disc radius 1.0 nm (38.1 atoms), n0 = 1e-05 1/nm^2
Capture-zone radius 50.0 nm
Capture numbers (dimensionless):
t(s)   tau      exact   -2g form  -g form  cubic   finite zone
1e-06     2.399  4.7813  11.3542   7.4623   3.1337   4.7813
1e-05    23.986  2.7950   3.6859   3.1522   2.8259   2.7950
1e-04   239.863  1.9022   2.2000   1.9981   1.9150   1.9021
1e-03  2398.631  1.4255   1.5680   1.4626   1.4300   1.0607
At t = 1e-04 s: L = 5.7119, M = 6.2891
  error of -2g form: 15.66 %
  error of -g form: 5.04 %
  error of cubic form: 0.68 %
  capture rate 45.626 1/s, mean number captured 0.00552
  effective depletion radius (from the logarithmic profile, not a sharp edge) 23.21 nm
Neglected effects at that time:
  finite zone: change of sigma -0.0019 %
  finite zone at 1e-3 s: -25.59 %
  adatoms lost to pairing (pair capture number 3.0): 1.42 %
  deposition at 5e-04 ML/s: extra flux 7.34 %
  detachment (1.0 eV, step 0.8 eV/nm): n_eq/n0 = 4.67e-04
  capture radius larger by half a lattice constant: 3.98 %
  hop barrier higher by 0.05 eV: 19.59 %
  relative growth of disc area: 1.45e-04
Approach to the limit: tau, excess of -2g form, g/L, 4pi/sigma - ln(4tau)
  1e+03  11.620 %  8.085 %  -0.3248
  1e+06  4.991 %  4.109 %  -0.4533
  1e+12  2.290 %  2.072 %  -0.5164
  1e+100  0.254 %  0.250 %  -0.5701
Coefficients at tau = 1e100, measured and limit:
  1/L^2: -0.5829, -0.5772
  1/M^3: -1.6553, -1.6449
  1/M^4: -2.3968, -2.4041
Power correction / [2 pi/(tau L^2)] at tau = 1e6: 1.0183
Near profile / logarithmic law at r = 3R, t = 1e-3 s: 0.99997
Largest relative difference, grid solution: 9.9e-07
Relative difference, Laplace inversion: 2.0e-13
every check passed
```
